# Steady etch per cycle from parabolic fluoridation and fractional fluoride removal, part 1

(Sections cited here and not found follow in the second part.)

## Part 1. The growth law and the steady cycle

An alumina film is etched in cycles. In each cycle HF turns some oxide into fluoride, and a second reagent then volatilizes part of the fluoride. With the parameters used below, a removal step that takes away all the fluoride removes 0.361 nm of it per cycle. A removal step that takes away one fifth of the fluoride removes 0.120 nm per cycle in the steady state. One fifth of the layer thus yields one third of the maximum removal, although the HF dose is the same in both cases.

The explanation is that incomplete removal leaves a residue, and the residue changes the next cycle in two ways. It slows fluoridation, because HF must diffuse through it. It also thickens the layer from which the fraction is taken. The balance of the two gives the steady removed fluoride thickness

$$e=\sqrt G\,\sqrt{\frac{r}{2-r}},$$

where $r$ is the removed fraction and $G$ measures the HF dose. For $r=0.2$ the second root is $\sqrt{0.2/1.8}=1/3$.

### Geometry and assumptions

The surface is planar and everything varies with depth alone. The fluoride layer has thickness $x(t)$. Depth $y$ is measured from its outer surface, $y=0$, to the interface with the oxide, $y=x$. This frame is attached to the fluoride. The fluoride takes more room than the oxide it replaces, so it is pushed outward as a rigid body while it grows; in its own frame it is at rest, and new material appears at $y=x$.

The symbols of the transport problem are these:

- $C(y,t)$ is the number of dissolved HF molecules per volume of fluoride.
- $C_s(t)$ is its value at the outer surface, set by the gas.
- $D$ is the diffusivity of HF in the fluoride, taken as constant.
- $N$ is the number of HF molecules consumed per volume of fluoride formed.

For alumina the overall reaction is $\mathrm{Al_2O_3+6\,HF\to 2\,AlF_3+3\,H_2O}$, so $N$ is three times the number of $\mathrm{AlF_3}$ units per volume. The water is assumed to escape without hindering the HF.

The reaction at the interface is assumed to be so fast that no dissolved HF survives there. The equations are then

$$\frac{\partial C}{\partial t}=D\frac{\partial^2 C}{\partial y^2},\qquad C(0,t)=C_s(t),\qquad C(x,t)=0,$$

$$N\frac{dx}{dt}=-D\left.\frac{\partial C}{\partial y}\right|_{y=x}.$$

The last equation counts molecules. In a time $dt$ the interface advances by $dx$ in the fluoride frame and consumes $N\,dx$ molecules per area. Diffusion delivers $-D\,(\partial C/\partial y)\,dt$, which is positive because $C$ falls with depth. The new material contains no dissolved HF, since $C=0$ at the interface, so no further term is needed.

These relations hold in any consistent set of units, atomic units included. The numbers below are in nanometres and seconds.

### The parabolic law for a dose followed by a purge

A parabolic law follows quickly if the concentration profile is assumed to be straight at every instant. A first moment of the concentration avoids that assumption. Define

$$M(t)=\int_0^{x(t)}y\,C(y,t)\,dy .$$

Its time derivative has a contribution from the moving upper limit and one from the changing concentration:

$$\frac{dM}{dt}=x\,C(x,t)\frac{dx}{dt}+\int_0^x y\,\frac{\partial C}{\partial t}\,dy .$$

The first term vanishes because $C(x,t)=0$. In the second, the diffusion equation replaces $\partial C/\partial t$, and integration by parts gives

$$\int_0^x y\,\frac{\partial^2 C}{\partial y^2}\,dy
=\left[y\frac{\partial C}{\partial y}\right]_0^x-\int_0^x\frac{\partial C}{\partial y}\,dy
= x\left.\frac{\partial C}{\partial y}\right|_{x}-C(x,t)+C(0,t).$$

Again $C(x,t)=0$, and $C(0,t)=C_s$. Multiplication by $D$, with the interface condition in the form $D\,\partial C/\partial y|_x=-N\,dx/dt$, yields

$$\frac{dM}{dt}=D\,C_s(t)-N\,x\frac{dx}{dt}.$$

Now integrate from the start of the dose to the end of the purge. The film holds no dissolved HF at the start, so $M=0$. If the purge is complete, $M=0$ at the end as well. During the purge $C_s=0$, and the remaining HF either leaves through the outer surface or reacts at the interface; both outcomes are contained in the equations. Since $x\,dx/dt=\tfrac12\,d(x^2)/dt$, the integral is

$$0=D\int C_s\,dt-\frac N2\,(x^2-x_0^2),$$

where $x_0$ is the thickness before the dose and $x$ that after the purge. Therefore

$$x^2=x_0^2+G,\qquad G=\frac{2D}{N}\int C_s(t)\,dt .$$

Within the stated transport problem this law needs neither a small ratio $C_s/N$ nor a constant pulse. A slow start of the dose, while the empty film fills with HF, is made up by the growth that continues during the purge. The law refers to the end of the purge; at an intermediate time $M$ is not zero and the thickness is smaller than the formula would give.

A numerical solution of the moving-boundary equations tested this point in a demanding case. In units with $D=N=1$, a film of thickness 0.7 received a dose lasting one time unit with $C_s=0.30$, followed by a purge of 2.5 units. The predicted growth of $x^2$ is $2\times0.30\times1=0.60$. The solution gave 0.6000. A pulse rising linearly from zero to 0.60 in the same time, with the same integral, also gave 0.6000.

If the dissolved concentration is proportional to the HF pressure $P$, then $G=\kappa\int P\,dt$ with a growth coefficient $\kappa$. For a constant pulse this is $G=\kappa P t$. The thickness grown on bare oxide is $\sqrt G$, so $\kappa$ can be found from the fluoride thickness on an initially bare surface.

### The cycle map

Let $x_n$ be the fluoride thickness after the $n$th dose and purge. The removal step takes away the thickness $r x_n$, with $0<r\le1$, and leaves $(1-r)x_n$. It is assumed to thin the layer uniformly, to leave the oxide underneath alone, and to have the same $r$ whatever the thickness. The next fluoridation starts from the residue, so the growth law gives

$$x_n^2=(1-r)^2x_{n-1}^2+G .$$

The map is linear in the square of the thickness. In a steady cycle $x_n=x_{n-1}=x$, and

$$x^2\left[1-(1-r)^2\right]=G .$$

The bracket is $1-(1-2r+r^2)=2r-r^2=r(2-r)$. Hence

$$x=\sqrt{\frac{G}{r(2-r)}},\qquad
e=r x=\sqrt{\frac{r^2G}{r(2-r)}}=\sqrt G\,\sqrt{\frac{r}{2-r}} .$$

The same balance can be read without squares. From $x^2-x_0^2=G$ the newly grown thickness is

$$x-x_0=\frac{G}{x+x_0}=\frac{G}{(2-r)\,x},$$

because $x_0=(1-r)x$. Growth per cycle falls as the layer thickens, while removal per cycle, $rx$, rises. The steady layer has the thickness at which the two are equal.

To show that the process reaches this state, subtract the steady equation $x^2=(1-r)^2x^2+G$ from the map:

$$x_n^2-x^2=(1-r)^2\left(x_{n-1}^2-x^2\right).$$

Each cycle multiplies the error of the squared thickness by $(1-r)^2<1$. The steady state is therefore approached from any initial layer. For an initially bare oxide, $x_0^2=0$ in the map, repeated use gives

$$x_n=x\sqrt{1-(1-r)^{2n}} .$$

A test of the whole sequence solved the diffusion equations through eight cycles with $r=0.4$ and $G=0.60$, in the same dimensionless units. The removed thickness was 0.3873, and the formula gives $\sqrt{0.60\times0.4/1.6}=0.3873$.

### Fluoride removed and oxide etched

The removed fluoride is not the etched oxide. Let $\beta$ be the volume of fluoride formed per volume of oxide consumed. On a planar surface it is also the ratio of the thicknesses. The oxide consumed in cycle $n$ follows from the newly grown fluoride:

$$h_n=\frac{x_n-(1-r)x_{n-1}}{\beta}.$$

In the steady state the numerator becomes $x-(1-r)x=rx=e$, so the oxide etched per cycle is

$$h=\frac e\beta=\frac{\sqrt G}{\beta}\sqrt{\frac r{2-r}} .$$

Before the steady state the two quantities differ by more than the factor $\beta$. The first cycle on bare oxide grows the fluoride thickness $\sqrt G$, so that

$$\frac{h_1}{h}=\frac{\sqrt G}{e}=\sqrt{\frac{2-r}{r}}\ge1,\qquad
\frac{r x_1}{e}=\frac{r\sqrt G}{e}=\sqrt{r(2-r)}\le1 .$$

The first cycle consumes more oxide than a steady one and removes less fluoride. The difference stays on the surface as residue.

This matters when the etch is followed by a measurement of total film thickness, meaning remaining oxide plus fluoride. After the first complete cycle that thickness has changed by

$$(1-r)\sqrt G-\frac{\sqrt G}{\beta}=\sqrt G\left(1-r-\frac1\beta\right).$$

It has increased if $\beta(1-r)>1$. A film can thus swell at first although oxide is being consumed.

For the total consumption after $n$ cycles, the sum of the $h_k$ can be rearranged. With $x_0=0$,

$$\beta\sum_{k=1}^n h_k=\sum_{k=1}^n x_k-(1-r)\sum_{k=1}^{n-1}x_k
= r\sum_{k=1}^{n}x_k+(1-r)x_n .$$

The last step splits $x_n$ into $rx_n+(1-r)x_n$. The first term is all the fluoride removed so far, and the second is the residue still present. This identity is a useful check on an implementation, since it expresses conservation of metal.

### The example

The model parameters are a growth coefficient $\kappa=2.6\times10^{-3}\ \mathrm{nm^2/(Torr\,s)}$, an HF pressure of 5 Torr, a dose time of 10 s and $r=0.2$. The temperature is 573 K. These are round values chosen to give a fluoride layer of some tenths of a nanometre. The dose parameter is

$$G=2.6\times10^{-3}\times5\times10=0.130\ \mathrm{nm^2},\qquad \sqrt G=0.361\ \mathrm{nm}.$$

The steady layer before removal is

$$x=\sqrt{\frac{0.130}{0.2\times1.8}}=0.601\ \mathrm{nm}.$$

Removal takes $0.2\times0.601=0.120$ nm and leaves 0.481 nm. The next dose restores $0.130/(0.601+0.481)=0.120$ nm, as it must.

Rough densities of 3.0 g/cm³ for deposited alumina and 2.9 g/cm³ for the fluoride give volumes of 16.99 and 28.96 cm³ per mole of aluminium. Their ratio is $\beta=1.704$. The oxide etched per cycle is therefore

$$h=\frac{0.1202}{1.704}=0.0705\ \mathrm{nm}=0.705\ \text{Å}.$$

Three digits are kept so that the arithmetic can be followed; the physical uncertainty is far larger, as Part 2 shows.

On bare oxide the first cycle consumes $0.3606/1.704=0.2116$ nm of oxide, three times the steady value. It removes $0.2\times0.3606=0.0721$ nm of fluoride, which is 60 % of the steady value. The total film becomes thicker by 0.077 nm, in keeping with $\beta(1-r)=1.36>1$.

The removal in cycle $n$ is $\sqrt{1-0.64^n}$ of its steady value. It lies within 1 % of that value when $0.64^n\le1-0.99^2=0.0199$, or $n\ge\ln0.0199/\ln0.64=8.8$. The ninth cycle is the first to satisfy this. The average oxide etch, counted from the first cycle on a fresh surface, settles far more slowly. By the identity above, the oxide consumed corresponds to the fluoride removed plus the residue. The residue is worth $0.481/0.120=4$ steady removals, while the early removals together fall short by about one. The excess of about three steady cycles is never made up. Once the transient has died out, the average over $n$ cycles is therefore too high by a fraction of about $3/n$, which is 10 % for 30 cycles.

## Part 2. Dependence on the removed fraction, and the limits of the law

The following symbols and results are taken from Part 1. The fluoride thickness after a dose and complete purge is $x$, and the removal step takes away the fraction $r$ of it. A dose changes the thickness from $x_0$ to $x$ according to $x^2=x_0^2+G$. Here $G=(2D/N)\int C_s\,dt$, with $D$ the diffusivity of HF, $C_s$ its dissolved concentration at the outer surface, and $N$ the HF consumed per volume of fluoride. For a constant pulse $G=\kappa P t$. The steady cycle has

$$x=\sqrt{\frac{G}{r(2-r)}},\qquad e=rx=\sqrt G\sqrt{\frac r{2-r}},\qquad h=\frac e\beta,$$

where $e$ is the removed fluoride, $h$ the etched oxide and $\beta$ the volume ratio. The example has $G=0.130\ \mathrm{nm^2}$, $r=0.2$, $x=0.601$ nm, $e=0.120$ nm and $\beta=1.704$.

### Limits and sensitivity

For complete removal, $r=1$, each dose starts on bare oxide and $e=\sqrt G$. For small $r$,

$$\sqrt{\frac r{2-r}}=\sqrt{\frac r2}\left(1-\frac r2\right)^{-1/2}\approx\sqrt{\frac r2}\left(1+\frac r4\right),$$

so $e\approx\sqrt{Gr/2}$ to leading order. The removal falls with the square root of $r$, because a weaker removal step acts on a thicker layer. That layer takes long to build: the error of $x^2$ shrinks by $(1-r)^2\approx1-2r$ per cycle, which means about $1/(2r)$ cycles for a reduction by the factor $1/\mathrm e$, with $\mathrm e$ the base of natural logarithms.

The table holds $G$ at 0.130 nm² and varies $r$. Thicknesses are in nanometres.

| $r$ | $e/\sqrt G$ | $x$ | $h$ |
|---|---|---|---|
| 0.1 | 0.229 | 0.827 | 0.049 |
| 0.2 | 0.333 | 0.601 | 0.071 |
| 0.4 | 0.500 | 0.451 | 0.106 |
| 0.6 | 0.655 | 0.393 | 0.139 |
| 0.8 | 0.816 | 0.368 | 0.173 |
| 1.0 | 1.000 | 0.361 | 0.212 |

The effect of a small error in $r$ follows from the logarithm,

$$\ln e=\tfrac12\ln G+\tfrac12\ln r-\tfrac12\ln(2-r).$$

Differentiation with respect to $\ln r$ multiplies each derivative with respect to $r$ by $r$:

$$\frac{\partial\ln e}{\partial\ln r}=\frac12+\frac{r}{2(2-r)}=\frac{(2-r)+r}{2(2-r)}=\frac1{2-r}.$$

This rises from $1/2$ at small $r$ to 1 at complete removal. In the example it is 0.556, and an increase of $r$ by 10 % raises the etch per cycle by 5.5 %. The sensitivity to the dose is $\partial\ln e/\partial\ln G=1/2$ for every $r$. Under the purely parabolic law with uniform thinning, a partial removal step therefore passes on a smaller relative error in $r$ than a nearly complete one. Added resistance to fluoridation, treated below, can reverse this order. With one molecular layer of it and the example's dose, the sensitivity is 0.38 at $r=0.2$ and 0.29 at $r=0.95$.

The parabolic growth law and removal of a fixed fraction give the steady etch per cycle, the approach to it, and its sensitivity to $r$ and to the dose. It remains to find $r$ and $G$ from measurements, to examine added resistance, other modes of removal, dissolved HF and temperature, and to relate the model to real processes and its implementation.

Numerical values quoted here were computed with a short program.
